# Sixth-rank crystal field in T and T$_h$: triplet mixing in Pr$^{3+}$: a numerical check

```python
# Result under test: groups T, Th have two rank-6 invariants (O, Td, Oh one); the extra one is
# Ot = O62 - O66 <-> -16(x2-y2)(y2-z2)(z2-x2). For J=4 it couples only Gamma4 with Gamma5, element
# 1440 sqrt7. H = W[x O4c/60 + (1-|x|) O6c/1260 + y Ot/30], O4c=O40+5 O44, O6c=O60-21 O64 (Stevens).
# V = 48 sqrt7 y W, tan(2 theta)=2V/(E4-E5). Cage: 12 ligands at cyclic (0,+-sin phi,+-cos phi).
import numpy as np, sympy as sp
from scipy.linalg import expm
from scipy.constants import physical_constants as pc
from sympy.utilities.iterables import multiset_permutations
mp, close = np.linalg.matrix_power, np.allclose

# ---- invariants: character formula against null space of harmonic invariant polynomials
C2z, C2x = np.diag([-1, -1, 1]), np.diag([1, -1, -1])
C3 = np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0]]); C4 = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
inv = -np.eye(3, dtype=int); tg = [C2z, C2x, C3]
gens = {'T': tg, 'Th': tg+[inv], 'O': tg+[C4], 'Td': tg+[-C4], 'Oh': tg+[C4, inv]}
def closure(gs):
    els = {tuple(g.ravel()) for g in gs}
    while True:
        new = {tuple((np.reshape(e, (3, 3)) @ g).ravel()) for e in els for g in gs} - els
        if not new: return [np.reshape(e, (3, 3)) for e in els]
        els |= new
def count_char(G, l):
    s = 0
    for g in G:
        d = round(np.linalg.det(g)); th = np.arccos(np.clip((d*np.trace(g)-1)/2, -1, 1))
        s += d**l*(1+2*sum(np.cos(m*th) for m in range(1, l+1)))
    return s/len(G)
def monos(l): return [(i, j, l-i-j) for i in range(l+1) for j in range(l+1-i)]
def count_null(gs, l):
    ms = monos(l); ix = {e: k for k, e in enumerate(ms)}; rows = []
    for g in gs:
        A = -np.eye(len(ms))
        for e in ms:
            f = [0, 0, 0]; sg = 1
            for i in range(3):
                j = int(np.flatnonzero(g[i])[0]); f[j] = e[i]; sg *= int(g[i, j])**e[i]
            A[ix[tuple(f)], ix[e]] += sg
        rows.append(A)
    if l >= 2:
        lo = {e: k for k, e in enumerate(monos(l-2))}; L = np.zeros((len(lo), len(ms)))
        for e in ms:
            for i in range(3):
                if e[i] >= 2:
                    f = list(e); f[i] -= 2; L[lo[tuple(f)], ix[e]] += e[i]*(e[i]-1)
        rows.append(L)
    return len(ms)-np.linalg.matrix_rank(np.vstack(rows), tol=1e-8)
cnt = {}
for name, gs in gens.items():
    G = closure(gs); cnt[name] = [int(count_null(gs, l)) for l in range(9)]
    assert close(cnt[name], [count_char(G, l) for l in range(9)], atol=1e-6)
    print(f"{name:2s} order {len(G)}: invariants l=0..8: {cnt[name]}")
assert [cnt[n][6] for n in gens] == [2, 2, 1, 1, 1] and cnt['T'][3] == 1 and cnt['Th'][3] == 0

# ---- polynomials
x, y, z = sp.symbols('x y z', real=True); r2 = x*x+y*y+z*z; c4 = x**4-6*x*x*y*y+y**4
p4c = 35*z**4-30*z*z*r2+3*r2**2+5*c4
p6c = 231*z**6-315*z**4*r2+105*z*z*r2**2-5*r2**3-21*(11*z*z-r2)*c4
p6t = (33*z**4-18*z*z*r2+r2**2)*(x*x-y*y)-sp.re(sp.expand((x+sp.I*y)**6))
assert sp.expand(p6t+16*(x*x-y*y)*(y*y-z*z)*(z*z-x*x)) == 0
for p, s4 in ((p4c, 1), (p6c, 1), (p6t, -1)):
    assert sp.expand(sum(sp.diff(p, v, 2) for v in (x, y, z))) == 0
    assert sp.expand(p.subs({x: y, y: z, z: x}, simultaneous=True)-p) == 0
    assert sp.expand(p.subs({x: -y, y: x}, simultaneous=True)-s4*p) == 0

# ---- operators
def ops(J):
    m = np.arange(J, -J-1, -1.0); X = J*(J+1)
    Jp = np.diag(np.sqrt(X-m[1:]*(m[1:]+1)), 1).astype(complex); Jm = Jp.T
    S = lambda k: mp(Jp, k)+mp(Jm, k)
    ac = lambda f, A: (np.diag(f)@A+A@np.diag(f))/4
    O40 = np.diag(35*m**4-(30*X-25)*m**2+3*X*X-6*X)
    O60 = np.diag(231*m**6-(315*X-735)*m**4+(105*X*X-525*X+294)*m**2-5*X**3+40*X*X-60*X)
    O62 = ac(33*m**4-(18*X+123)*m**2+X*X+10*X+102, S(2))
    return dict(J=[(Jp+Jm)/2, (Jp-Jm)/2j, np.diag(m).astype(complex)], O40=O40, O60=O60, O62=O62,
                O66=S(6)/2, c4=O40+5*S(4)/2, c6=O60-21*ac(11*m**2-X-38, S(4)), t=O62-S(6)/2)
def symm(p, Jv):
    out = 0
    for e, c in sp.Poly(sp.expand(p), x, y, z).terms():
        ws = list(multiset_permutations([0]*e[0]+[1]*e[1]+[2]*e[2]))
        out = out+float(c)*sum(np.linalg.multi_dot([Jv[i] for i in w]) for w in ws)/len(ws)
    return out
def rots(Jv):
    return (expm(-1j*np.pi*Jv[2]), expm(-1j*np.pi*Jv[0]),
            expm(-2j*np.pi/3*sum(Jv)/np.sqrt(3)), expm(-.5j*np.pi*Jv[2]))
conj = lambda U, A: U@A@U.conj().T
for J in (2.5, 3, 3.5, 4, 4.5):
    o = ops(J); R = rots(o['J'])
    for p, k in ((p4c, 'c4'), (p6c, 'c6'), (p6t, 't')):
        assert close(symm(p, o['J']), o[k], atol=1e-6)
        assert all(close(conj(U, o[k]), o[k], atol=1e-6) for U in R[:3])
        assert close(conj(R[3], o[k]), -o[k] if k == 't' else o[k], atol=1e-6)
    assert (abs(o['t']).max() < 1e-8) == (J < 3)
o = ops(3.5); w, v = np.linalg.eigh(o['c4']/60+o['c6']/2520)   # doublet, doublet, quartet
assert np.ptp(w[4:]) < 1e-9 and w[4]-w[3] > 1 and w[2]-w[1] > 1
assert abs(o['t']@v[:, 4:]).max() < 1e-7 and abs(v[:, :2].conj().T@o['t']@v[:, :2]).max() < 1e-7
print(f"J=7/2 doublet-doublet coupling of Ot: {np.linalg.norm(v[:, :2].conj().T@o['t']@v[:, 2:4], 2):.3f}")

o = ops(4); Jx, Jy, Jz = o['J']; R = rots(o['J']); Y = expm(-1j*np.pi*Jy); Ot = o['t']
def commutant(Us, even):
    cols = []
    for i in range(9):
        for j in range(9):
            A = np.zeros((9, 9), complex); A[i, j] = 1
            A = A+A.T if i <= j else 1j*(A-A.T)
            c = [conj(U, A)-A for U in Us]+([conj(Y, A.conj())-A] if even else [])
            c = np.concatenate([q.ravel() for q in c]); cols.append(np.r_[c.real, c.imag])
    return int(81-np.linalg.matrix_rank(np.array(cols), tol=1e-8))
nc = [commutant(R, True), commutant(R[:3], True), commutant(R[:3], False)]
assert nc == [4, 5, 7] and nc[1] == sum(cnt['T'][0::2]) and nc[2] == sum(cnt['T'])
print("J=4 invariant Hermitian operators (O even, T even, T all):", nc)

k = lambda m: np.eye(9)[4-m]; a, b, s = np.sqrt(7/8), np.sqrt(1/8), np.sqrt(.5); s7 = np.sqrt(7)
G1 = np.array([np.sqrt(5/24)*(k(4)+k(-4))+np.sqrt(7/12)*k(0)]).T
G3 = np.array([np.sqrt(7/24)*(k(4)+k(-4))-np.sqrt(5/12)*k(0), s*(k(2)+k(-2))]).T
G4 = np.array([s*(k(4)-k(-4)), a*k(1)+b*k(-3), a*k(-1)+b*k(3)]).T
G5 = np.array([s*(k(2)-k(-2)), b*k(-1)-a*k(3), b*k(1)-a*k(-3)]).T
for G, e4, e6, ch in ((G1, 28, -80, 1), (G3, 4, 64, 0), (G4, 14, 4, 1), (G5, -26, -20, -1)):
    assert close(o['c4']@G, 60*e4*G, atol=1e-8) and close(o['c6']@G, 1260*e6*G, atol=1e-7)
    assert abs(np.trace(G.T@R[3]@G)-ch) < 1e-10
B = np.hstack([G1, G3, G4, G5]); M = B.T@Ot@B
ref = np.zeros((9, 9)); ref[3:6, 6:] = ref[6:, 3:6] = 1440*s7*np.eye(3)
assert close(B.T@B, np.eye(9)) and close(M, ref, atol=1e-7)
print(f"<4|O62|2>/sqrt7 = {(k(4)@o['O62']@k(2)).real/s7:.4f}, <4|O66|-2>/sqrt7 = {(k(4)@o['O66']@k(-2)).real/s7:.4f}")
print(f"<G4|Ot|G5> = {M[3, 6].real:.3f} = {M[3, 6].real/s7:.4f} sqrt7")
Txyz = symm(x*y*z, o['J']); e3 = np.linalg.eigvalsh(G3.T@Txyz@G3)
assert all(close(conj(U, Txyz), Txyz) for U in R[:3]) and close(conj(R[3], Txyz), -Txyz)
assert close(conj(Y, Txyz.conj()), -Txyz) and close(conj(Y, Ot.conj()), Ot, atol=1e-7) and e3[1] > 1
print(f"time-odd sym(JxJyJz) in G3: {e3[0]:.4f}, {e3[1]:.4f}")

# ---- worked example
H = lambda W, xx, yy: W*(xx*o['c4']/60+(1-abs(xx))*o['c6']/1260+yy*Ot/30)
muK, meV = pc['Bohr magneton in K/T'][0], 1e3*pc['Boltzmann constant in eV/K'][0]
g = 1+(4*5+1*2-5*6)/(2*4*5); W, xx = 3.0, 0.3; xb = 1-abs(xx)
E1, E3, E4, E5 = W*(28*xx-80*xb), W*(4*xx+64*xb), W*(14*xx+4*xb), W*(-26*xx-20*xb)
print(f"W = {W} K, x = {xx}, g_J = {g:.3f}, muB/kB = {muK:.5f} K/T")
print(f"B4 = {W*xx/60:.5f} K, B6 = {W*xb/1260:.6f} K")
print(f"cubic E1,E3,E4,E5 = {E1:.2f}, {E3:.2f}, {E4:.2f}, {E5:.2f} K")
for yy in (0.0, 0.2):
    V = 48*s7*yy*W; root = np.hypot((E4-E5)/2, V); Em, Ep = (E4+E5)/2-root, (E4+E5)/2+root
    th = np.arctan2(2*V, E4-E5)/2; s2 = np.sin(th)**2
    w, v = np.linalg.eigh(H(W, xx, yy))
    assert close(w, [E1]+[Em]*3+[Ep]*3+[E3]*2, atol=1e-9)
    assert close(w, np.linalg.eigvalsh(H(W, xx, -yy)), atol=1e-9)
    low = np.cos(th)*G5-np.sin(th)*G4
    assert close(H(W, xx, yy)@low, Em*low, atol=1e-9)
    res = []
    for sl, I0, mu in ((slice(1, 4), 20/3*s2, 2.5-2*s2), (slice(4, 7), 20/3*(1-s2), .5+2*s2)):
        P = v[:, sl]
        for A in (Jx, Jz):
            I = np.linalg.norm(P.conj().T@A@v[:, 0])**2; mz = np.linalg.eigvalsh(P.conj().T@A@P)
            assert abs(I-I0) < 1e-9 and close(mz, [-mu, 0, mu], atol=1e-9)
        res += [I, mz[2]]
    chi = 40/3*g*g*muK*(s2/(Em-E1)+(1-s2)/(Ep-E1)); Bf = 0.01
    u = np.linalg.eigh(H(W, xx, yy)+g*muK*Bf*Jz)[1][:, 0]
    assert abs(-g*(u.conj()@Jz@u).real/Bf/chi-1) < 1e-5
    print(f"y = {yy}: B6t = {W*yy/30:.4f} K, V = {V:.3f} K, root = {root:.3f} K")
    print(f"  theta = {np.degrees(th):.3f} deg, sin^2 = {s2:.4f}, E- = {Em:.3f} K, E+ = {Ep:.3f} K")
    for lab, E in (("lower triplet", Em), ("upper triplet", Ep), ("doublet", E3)):
        print(f"  gap to {lab}: {E-E1:.3f} K = {(E-E1)*meV:.3f} meV")
    print(f"  dipole strength from singlet: lower {res[0]:.4f}, upper {res[2]:.4f}")
    print(f"  triplet Jz: lower {res[1]:.4f}, upper {res[3]:.4f}; g*Jz {g*res[1]:.4f}, {g*res[3]:.4f} muB")
    print(f"  Van Vleck chi = {chi:.5f} muB/T")

# ---- ligand cage: sum of axial tensors rotated onto the 12 ligand directions
def cage(phi):
    H4 = H6 = 0
    for s1 in (1, -1):
        for s3 in (1, -1):
            for c in range(3):
                n = np.roll([0, s1*np.sin(phi), s3*np.cos(phi)], c)
                U = expm(-1j*np.arctan2(n[1], n[0])*Jz)@expm(-1j*np.arccos(n[2])*Jy)
                H4 = H4+conj(U, o['O40'])/8; H6 = H6+conj(U, o['O60'])/16
    return H4, H6
co = lambda A, O: (np.trace(A@O)/np.trace(O@O)).real
ico = np.arctan(2/(1+np.sqrt(5)))
for phi in (0.0, 0.3, np.pi/6, ico, np.pi/4, 1.1):
    H4, H6 = cage(phi); t = (np.sin(phi)*np.cos(phi))**2
    assert close(H4, 7/64*(8-40*t)*o['c4'], atol=1e-7)
    assert close(H6, 3/512*(16-168*t)*o['c6']-3465/128*t*np.cos(2*phi)*Ot, atol=1e-6)
    rat = co(H6, Ot)/co(H6, o['c6'])
    assert abs(rat+1155*t*np.cos(2*phi)/(4-42*t)) < 1e-7
    if phi in (np.pi/6, ico, np.pi/4):
        print(f"cage phi = {np.degrees(phi):.3f} deg: t = {t:.4f}, c4 = {co(H4, o['c4']):.5f}, "
              f"c6 = {co(H6, o['c6']):.5f}, B6t/B6 = {rat:.4f}")
H4, H6 = cage(ico); wi = np.sort(np.linalg.eigvalsh(H6)/(1260*co(H6, o['c6'])))
yi = co(H6, Ot)/co(H6, o['c6'])*30/1260
assert abs(H4).max() < 1e-8 and abs(yi-np.sqrt(5)/4) < 1e-9 and close(wi, [-80]*4+[64]*5, atol=1e-8)
print(f"icosahedron: y = {yi:.5f}, levels/W = {wi[0]:.3f} (x4), {wi[-1]:.3f} (x5)")
print("success")
```

Printed output:

```
T  order 12: invariants l=0..8: [1, 0, 0, 1, 1, 0, 2, 1, 1]
Th order 24: invariants l=0..8: [1, 0, 0, 0, 1, 0, 2, 0, 1]
O  order 24: invariants l=0..8: [1, 0, 0, 0, 1, 0, 1, 0, 1]
Td order 24: invariants l=0..8: [1, 0, 0, 1, 1, 0, 1, 1, 1]
Oh order 48: invariants l=0..8: [1, 0, 0, 0, 1, 0, 1, 0, 1]
J=7/2 doublet-doublet coupling of Ot: 1703.831
J=4 invariant Hermitian operators (O even, T even, T all): [4, 5, 7]
<4|O62|2>/sqrt7 = 720.0000, <4|O66|-2>/sqrt7 = 720.0000
<G4|Ot|G5> = 3809.882 = 1440.0000 sqrt7
time-odd sym(JxJyJz) in G3: -10.3923, 10.3923
W = 3.0 K, x = 0.3, g_J = 0.800, muB/kB = 0.67171 K/T
B4 = 0.01500 K, B6 = 0.001667 K
cubic E1,E3,E4,E5 = -142.80, 138.00, 21.00, -65.40 K
y = 0.0: B6t = 0.0000 K, V = 0.000 K, root = 43.200 K
  theta = 0.000 deg, sin^2 = 0.0000, E- = -65.400 K, E+ = 21.000 K
  gap to lower triplet: 77.400 K = 6.670 meV
  gap to upper triplet: 163.800 K = 14.115 meV
  gap to doublet: 280.800 K = 24.197 meV
  dipole strength from singlet: lower 0.0000, upper 6.6667
  triplet Jz: lower 2.5000, upper 0.5000; g*Jz 2.0000, 0.4000 muB
  Van Vleck chi = 0.03499 muB/T
y = 0.2: B6t = 0.0200 K, V = 76.198 K, root = 87.592 K
  theta = 30.225 deg, sin^2 = 0.2534, E- = -109.792 K, E+ = 65.392 K
  gap to lower triplet: 33.008 K = 2.844 meV
  gap to upper triplet: 208.192 K = 17.941 meV
  gap to doublet: 280.800 K = 24.197 meV
  dipole strength from singlet: lower 1.6893, upper 4.9773
  triplet Jz: lower 1.9932, upper 1.0068; g*Jz 1.5946, 0.8054 muB
  Van Vleck chi = 0.06456 muB/T
cage phi = 30.000 deg: t = 0.1875, c4 = 0.05469, c6 = -0.09082, B6t/B6 = 27.9435
cage phi = 31.717 deg: t = 0.2000, c4 = -0.00000, c6 = -0.10312, B6t/B6 = 23.4787
cage phi = 45.000 deg: t = 0.2500, c4 = -0.21875, c6 = -0.15234, B6t/B6 = 0.0000
icosahedron: y = 0.55902, levels/W = -80.000 (x4), 64.000 (x5)
success
```
